# Small-signal admittance from linearized device equations and its steady-current limits: test program

```python
"""Small-signal admittance of a semidiscrete device, tested on a GaN Schottky diode.

Equations: d/dt S(u) + F(u,V) = 0, current j = I(u) + d/dt P(u).
Result under test, with A = dF/du, M = dS/du and time factor exp(+i omega t):
    Y(omega) = -(I_u + i omega P_u) (A + i omega M)^-1 F_V
    Y = G + i omega C + O(omega^2),  G = dI/dV along steady states,
    C = dP/dV - I_u A^-1 M du/dV     (also obtainable from steady solves).
Unknowns u at each node: psi = potential/(kT/q), w = ln(n/Nc), f = trap filling.
S: stored electrons and trap filling; P: displacement charge at a contact.
Lengths in cm, potentials in V; P in electrons per cm^2, I in the same per second.
Current is positive from the Schottky anode (x=0) to the ohmic cathode (x=L).
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar

T = 300.0
Q = sc.e
VT = sc.k * T / Q
MASS = 0.2 * sc.m_e
EPS_R = 8.9
EPS = EPS_R * sc.epsilon_0 * 1e-2                # F/cm
NC = 2 * (2 * np.pi * MASS * sc.k * T / sc.h**2)**1.5 * 1e-6
VR = np.sqrt(sc.k * T / (2 * np.pi * MASS)) * 100  # emission velocity, cm/s
PHIB, ND, NT, ET = 0.9, 2e16, 5e15, 0.25
SIGMA, MU, LENGTH = 1e-15, 1000.0, 500e-7
DIFF = MU * VT
CAPTURE = SIGMA * 4 * VR                         # cross-section times mean speed
N1 = NC * np.exp(-ET / VT)
EMISSION = CAPTURE * N1
BIAS = 0.30


def bernoulli(x):
    """x/(exp(x)-1), valid for complex x near the real axis."""
    small = np.abs(x) < 0.05
    y = np.where(small, 1.0, x)
    series = 1 - x / 2 + x**2 / 12 - x**4 / 720 + x**6 / 30240
    return np.where(small, series, (y / 2) / np.sinh(y / 2) * np.exp(-y / 2))


def solve(matrix, rhs):
    """Linear solve after scaling each row by its largest entry."""
    scale = np.abs(matrix).max(axis=1)
    return np.linalg.solve(matrix / scale[:, None], rhs / scale)


class Diode:
    def __init__(self, cells=100, traps=NT, capture=CAPTURE):
        self.x = np.linspace(0, LENGTH, cells + 1)
        self.h = LENGTH / cells
        self.vol = np.full(cells + 1, self.h)
        self.vol[[0, -1]] /= 2
        self.traps, self.capture = traps, capture
        b = N1 + traps - ND                       # neutrality in the bulk
        self.nb = (-b + np.sqrt(b * b + 4 * ND * N1)) / 2
        self.psi_bulk = np.log(self.nb / NC)

    def equations(self, u, volt):
        """Return F, S, conduction I and displacement P (anode, cathode)."""
        psi, w, f = u[:, 0], u[:, 1], u[:, 2]
        n = NC * np.exp(w)
        dpsi = psi[1:] - psi[:-1]
        flux = DIFF / self.h * (n[:-1] * bernoulli(-dpsi)
                                - n[1:] * bernoulli(dpsi))
        disp = -EPS * VT / Q * dpsi / self.h
        charge = self.vol * (ND - n - self.traps * f)
        rate = self.capture * (n * (1 - f) - N1 * f)
        loss = self.vol * self.traps * rate
        emitted = VR * (n[0] - NC * np.exp(-PHIB / VT))
        F = np.zeros(u.shape, np.result_type(u.dtype, np.asarray(volt).dtype))
        F[0, 0] = psi[0] - (volt - PHIB) / VT
        F[1:-1, 0] = disp[1:] - disp[:-1] - charge[1:-1]
        F[-1, 0] = psi[-1] - self.psi_bulk
        F[0, 1] = flux[0] + emitted + loss[0]
        F[1:-1, 1] = flux[1:] - flux[:-1] + loss[1:-1]
        F[-1, 1] = w[-1] - self.psi_bulk
        F[:, 2] = -rate
        S = np.zeros_like(u)
        S[:-1, 1] = (self.vol * n)[:-1]
        S[:, 2] = f
        return (F, S, np.array([emitted, -flux[-1]]),
                np.array([disp[0] - charge[0], disp[-1]]))

    def linearize(self, u, volt):
        """Complex-step derivatives; every third node is perturbed at once."""
        m, eta = len(u), 1e-30
        A, M = np.zeros((m, 3, m, 3)), np.zeros((m, 3))
        Iu, Pu = np.zeros((2, m, 3)), np.zeros((2, m, 3))
        for k in range(3):
            for colour in range(3):
                z = u.astype(complex)
                z[colour::3, k] += 1j * eta
                dF, dS, dI, dP = (a.imag / eta for a in self.equations(z, volt))
                for j in range(colour, m, 3):
                    lo, hi = max(j - 1, 0), min(j + 2, m)
                    A[lo:hi, :, j, k] = dF[lo:hi]
                    M[j, k] = dS[j, k]
                for side, nodes in enumerate(((0, 1), (m - 2, m - 1))):
                    for j in nodes:
                        if j % 3 == colour:
                            Iu[side, j, k] = dI[side]
                            Pu[side, j, k] = dP[side]
        FV = self.equations(u, volt + 1j * eta)[0].imag / eta
        return (A.reshape(3 * m, 3 * m), M.ravel(), Iu.reshape(2, -1),
                Pu.reshape(2, -1), FV.ravel())

    def steady(self, volt, drain=0.0):
        """Newton solution of F(u,V) + drain = 0 from a depletion profile."""
        start = (volt - PHIB) / VT
        bend = self.psi_bulk - start
        width = np.sqrt(2 * EPS * VT * bend / (Q * self.nb))
        psi = self.psi_bulk - bend * np.maximum(1 - self.x / width, 0)**2
        n = NC * np.exp(psi)
        u = np.column_stack([psi, psi, n / (n + N1)])
        for _ in range(60):
            F = self.equations(u, volt)[0] + drain
            du = -solve(self.linearize(u, volt)[0], F.ravel())
            size = np.abs(du).max()
            u = u + min(1.0, 2.0 / size) * du.reshape(u.shape)
            if size < 1e-9:
                return u
        raise RuntimeError("Newton iteration did not converge")


def admittance(lin, omega):
    """Admittance per area (S/cm^2) seen at anode and cathode."""
    A, M, Iu, Pu, FV = lin
    response = solve(A + 1j * omega * np.diag(M), -FV)
    return Q * ((Iu + 1j * omega * Pu) @ response)


def transient_admittance(dev, u0, freq, amp=5e-4, steps=300, periods=5):
    """Integrate the nonlinear equations (BDF2) under a sine voltage."""
    dt, omega = 1 / (freq * steps), 2 * np.pi * freq
    A, M = dev.linearize(u0, BIAS)[:2]
    A = A + np.diag(1.5 * M / dt)
    scale = np.abs(A).max(axis=1)
    inverse = np.linalg.inv(A / scale[:, None]) / scale[None, :]
    u = u0.copy()
    _, S1, I0, P1 = dev.equations(u, BIAS)
    S2, P2 = S1, P1
    current, voltage, phase = [], [], []
    for k in range(1, steps * periods + 1):
        dv = amp * np.sin(omega * k * dt)
        for _ in range(30):
            F, S, _, _ = dev.equations(u, BIAS + dv)
            res = F + (1.5 * S - 2 * S1 + 0.5 * S2) / dt
            du = -inverse @ res.ravel()
            u = u + du.reshape(u.shape)
            if np.abs(du).max() < 1e-11:
                break
        else:
            raise RuntimeError("time step did not converge")
        _, S, I, P = dev.equations(u, BIAS + dv)
        if k > steps * (periods - 1):
            current.append((I - I0 + (1.5 * P - 2 * P1 + 0.5 * P2) / dt)[0])
            voltage.append(dv)
            phase.append(np.exp(-1j * omega * k * dt))
        S2, S1, P2, P1 = S1, S, P1, P
    phase = np.array(phase)
    return Q * np.dot(current, phase) / np.dot(voltage, phase)


dev = Diode()
u0 = dev.steady(BIAS)
lin = dev.linearize(u0, BIAS)
_, _, I0, P0 = dev.equations(u0, BIAS)
J0 = Q * I0[0]
G = admittance(lin, 0.0)[0].real

# Conductance: zero-frequency solve against differences of steady currents.
errors = []
for step in (1e-3, 2e-4):
    up = dev.equations(dev.steady(BIAS + step), BIAS + step)
    down = dev.equations(dev.steady(BIAS - step), BIAS - step)
    G_fd = Q * (up[2][0] - down[2][0]) / (2 * step)
    errors.append(abs(G_fd / G - 1))
assert errors[1] < 3e-5
assert abs(errors[0] / errors[1] / 25 - 1) < 0.1

# Capacitance from steady solves only: charge slope plus response to a drain.
dSdV = (up[1] - down[1]) / (2 * step)
charge_part = Q * (up[3] - down[3]) / (2 * step)
ramp = 2e3                                        # V/s
plus = dev.equations(dev.steady(BIAS, ramp * dSdV), BIAS)[2]
minus = dev.equations(dev.steady(BIAS, -ramp * dSdV), BIAS)[2]
storage_part = Q * (plus - minus) / (2 * ramp)
C_steady = charge_part + storage_part
w_low = 2 * np.pi * 1e3
C_low = admittance(lin, w_low)[0].imag / w_low
assert np.all(np.abs(C_steady / C_low - 1) < 2e-4)

# Total current is the same at both contacts at every frequency.
freqs = np.array([1e3, 1e5, 1e6, 1e7, 1e8])
Y = np.array([admittance(lin, 2 * np.pi * f) for f in freqs])
mismatch = np.max(np.abs(Y[:, 0] - Y[:, 1]) / np.abs(Y[:, 0]))
assert mismatch < 1e-5

# The first correction to the conductance is quadratic in frequency.
rise = [admittance(lin, 2 * np.pi * f)[0].real - G for f in (1e4, 2e4)]
assert abs(rise[1] / rise[0] / 4 - 1) < 0.02

# Time-domain test; the BDF2 step error is about 2e-4 here.
Y_time = transient_admittance(dev, u0, 1e6)
time_error = abs(Y_time / Y[2, 0] - 1)
assert time_error < 2e-3

# Frozen traps: same bias state, no capture in the linearized equations.
Y_frozen = admittance(Diode(capture=0.0).linearize(u0, BIAS), w_low)[0]
C_frozen = Y_frozen.imag / w_low
C_high = Y[-1, 0].imag / (2 * np.pi * freqs[-1])
assert abs(C_high / C_frozen - 1) < 0.01
assert C_low / C_frozen > 1.03
assert Y[2, 0].real / G > 1.5

# Loss peak against the average of local trap relaxation over occupancy.
scan = np.logspace(5, 7, 41)
loss = [(admittance(lin, 2 * np.pi * f)[0].real - G) / (2 * np.pi * f)
        for f in scan]
f_peak = scan[int(np.argmax(loss))]
a_peak = minimize_scalar(lambda a: -np.log1p(a * a) / (2 * a),
                         bounds=(0.5, 5), method="bounded").x
f_estimate = a_peak * EMISSION / (2 * np.pi)
assert 1 / 1.6 < f_peak / f_estimate < 1.6

# Trap-free diode against the depletion capacitance with kT/q correction.
clean = Diode(traps=0.0)
C_clean = admittance(clean.linearize(clean.steady(BIAS), BIAS),
                     w_low)[0].imag / w_low
bend_clean = VT * clean.psi_bulk - (BIAS - PHIB)
C_depletion = np.sqrt(Q * EPS * ND / (2 * (bend_clean - VT)))
assert abs(C_clean / C_depletion - 1) < 0.01

# Mesh refinement.
fine = Diode(cells=200)
Y_fine = admittance(fine.linearize(fine.steady(BIAS), BIAS), 2e6 * np.pi)[0]
mesh_change = abs(Y[2, 0] / Y_fine - 1)
assert mesh_change < 0.01

# Simple formulas for neglected effects, with the example's field and densities.
field = abs(P0[0]) * Q / EPS                      # V/cm
bend = VT * dev.psi_bulk - (BIAS - PHIB)
image = np.sqrt(Q * field * 100 / (4 * np.pi * EPS * 100))
E00 = sc.hbar / 2 * np.sqrt(ND * 1e6 / (MASS * EPS * 100))   # in volts
E0 = E00 / np.tanh(E00 / VT)
tunnel = np.exp(bend * (1 / VT - 1 / E0))
V_SAT, E_BREAK, GAP, NV, MU_P = 2e7, 3e6, 3.4, 4e19, 20.0
saturation = (1 + VR / (MU * field)) / (1 + VR / V_SAT)
holes = Q * MU_P * VT / LENGTH * NC * NV / dev.nb * np.exp((BIAS - GAP) / VT)
inertia = 2 * np.pi * freqs[-1] * MASS * MU * 1e-4 / Q
hot = T + 10


def heating(energy):
    return (hot / T)**2 * np.exp(energy / VT * (1 - T / hot))


print(f"temperature {T:.0f} K, kT/q {VT*1e3:.3f} mV, bias {BIAS:.2f} V")
print(f"barrier {PHIB} eV, mobility {MU:.0f} cm2/Vs, permittivity {EPS_R}")
print(f"mass {MASS/sc.m_e:.2f} m_e, layer {LENGTH*1e7:.0f} nm")
print(f"donors {ND:.1e}, traps {NT:.1e} cm^-3, trap depth {ET} eV")
print(f"capture cross-section {SIGMA:.1e} cm2")
print(f"Nc {NC:.3e} cm^-3, emission velocity {VR:.3e} cm/s")
print(f"trap emission rate {EMISSION:.3e} 1/s")
print(f"mesh spacing {dev.h*1e7:.1f} nm, unknowns {u0.size}")
print(f"bulk electron density {dev.nb:.3e} cm^-3, band bending {bend:.4f} V")
print(f"steady current density {J0*1e3:.5f} mA/cm2")
print(f"G from linear solve at zero frequency {G*1e3:.6f} mS/cm2")
print(f"G from steady currents, step 0.2 mV {G_fd*1e3:.6f} mS/cm2")
print(f"relative error of G, step 1 mV {errors[0]:.3e}")
print(f"relative error of G, step 0.2 mV {errors[1]:.3e}")
print(f"ideality J/(G kT/q) {J0/(G*VT):.4f}")
print(f"C from Im Y/omega at 1 kHz {C_low*1e9:.5f} nF/cm2")
for name, a, b, c in zip(("anode", "cathode"), charge_part, storage_part,
                         C_steady):
    print(f"{name}: charge slope {a*1e9:.5f}, storage {b*1e9:.5f}, "
          f"sum {c*1e9:.5f} nF/cm2")
print(f"ramp rate used in steady storage test {ramp:.0f} V/s")
print(f"largest relative contact-current mismatch {mismatch:.1e}")
print(f"conductance-rise ratio, 20 kHz to 10 kHz {rise[1]/rise[0]:.4f}")
for f, y in zip(freqs, Y[:, 0]):
    print(f"f {f:.0e} Hz: Re Y {y.real*1e3:.4f} mS/cm2, "
          f"Im Y/omega {y.imag/(2*np.pi*f)*1e9:.4f} nF/cm2")
print(f"Re Y(1 MHz)/G {Y[2,0].real/G:.3f}")
print(f"time-domain Y at 1 MHz: real {Y_time.real*1e3:.4f}, "
      f"imag {Y_time.imag*1e3:.4f} mS/cm2")
print(f"linearized Y at 1 MHz: real {Y[2,0].real*1e3:.4f}, "
      f"imag {Y[2,0].imag*1e3:.4f} mS/cm2")
print(f"relative time-domain difference {time_error:.2e}")
print(f"frozen traps: G {Y_frozen.real*1e3:.5f} mS/cm2, "
      f"C {C_frozen*1e9:.4f} nF/cm2")
print(f"loss peak {f_peak/1e6:.3f} MHz, estimate {f_estimate/1e6:.3f} MHz")
print(f"omega/emission rate at estimated peak {a_peak:.4f}")
print(f"trap-free C {C_clean*1e9:.4f}, depletion formula "
      f"{C_depletion*1e9:.4f} nF/cm2")
print(f"relative change of Y(1 MHz) on halving mesh {mesh_change:.2e}")
print(f"diode of 1e-4 cm2: G {G*1e-4*1e6:.4f} uS, C {C_low*1e-4*1e12:.4f} pF")
print(f"peak field {field/1e6:.4f} MV/cm, over rough breakdown field "
      f"{E_BREAK/1e6:.0f} MV/cm: {field/E_BREAK:.4f}")
print(f"image-force lowering (static permittivity) {image*1e3:.2f} mV, current factor "
      f"{np.exp(image/VT):.3f}")
print(f"tunnelling energy E00 {E00*1e3:.3f} meV, thermionic-field exponential without prefactor {tunnel:.4f}")
print(f"hard velocity cap {V_SAT:.0e} cm/s: drift-diffusion current factor {saturation:.3f}")
print(f"degeneracy correction to D/mu {dev.nb/NC/2**1.5:.2e}")
print(f"hole/electron current ratio {holes/J0:.1e}")
print(f"omega times momentum relaxation time at 100 MHz {inertia:.1e}")
print(f"10 K rise: current factor {heating(PHIB-BIAS):.3f}, "
      f"trap-rate factor {heating(ET):.3f}")
print("done: every assertion held")
```

Output:

```
temperature 300 K, kT/q 25.852 mV, bias 0.30 V
barrier 0.9 eV, mobility 1000 cm2/Vs, permittivity 8.9
mass 0.20 m_e, layer 500 nm
donors 2.0e+16, traps 5.0e+15 cm^-3, trap depth 0.25 eV
capture cross-section 1.0e-15 cm2
Nc 2.244e+18 cm^-3, emission velocity 6.015e+06 cm/s
trap emission rate 3.409e+06 1/s
mesh spacing 5.0 nm, unknowns 303
bulk electron density 1.505e+16 cm^-3, band bending 0.4706 V
steady current density 0.16275 mA/cm2
G from linear solve at zero frequency 6.275335 mS/cm2
G from steady currents, step 0.2 mV 6.275397 mS/cm2
relative error of G, step 1 mV 2.476e-04
relative error of G, step 0.2 mV 9.902e-06
ideality J/(G kT/q) 1.0032
C from Im Y/omega at 1 kHz 54.76349 nF/cm2
anode: charge slope 54.76319, storage 0.00031, sum 54.76350 nF/cm2
cathode: charge slope 0.00050, storage 54.76302, sum 54.76352 nF/cm2
ramp rate used in steady storage test 2000 V/s
largest relative contact-current mismatch 1.6e-08
conductance-rise ratio, 20 kHz to 10 kHz 3.9980
f 1e+03 Hz: Re Y 6.2754 mS/cm2, Im Y/omega 54.7635 nF/cm2
f 1e+05 Hz: Re Y 6.6498 mS/cm2, Im Y/omega 54.6918 nF/cm2
f 1e+06 Hz: Re Y 23.1679 mS/cm2, Im Y/omega 52.0039 nF/cm2
f 1e+07 Hz: Re Y 66.2688 mS/cm2, Im Y/omega 48.6974 nF/cm2
f 1e+08 Hz: Re Y 94.8380 mS/cm2, Im Y/omega 48.3823 nF/cm2
Re Y(1 MHz)/G 3.692
time-domain Y at 1 MHz: real 23.1715, imag 326.7956 mS/cm2
linearized Y at 1 MHz: real 23.1679, imag 326.7500 mS/cm2
relative time-domain difference 1.39e-04
frozen traps: G 6.27767 mS/cm2, C 48.3755 nF/cm2
loss peak 1.122 MHz, estimate 1.074 MHz
omega/emission rate at estimated peak 1.9803
trap-free C 52.8421, depletion formula 52.8446 nF/cm2
relative change of Y(1 MHz) on halving mesh 3.73e-05
diode of 1e-4 cm2: G 0.6275 uS, C 5.4763 pF
peak field 0.0585 MV/cm, over rough breakdown field 3 MV/cm: 0.0195
image-force lowering (static permittivity) 30.77 mV, current factor 3.288
tunnelling energy E00 1.968 meV, thermionic-field exponential without prefactor 1.0357
hard velocity cap 2e+07 cm/s: drift-diffusion current factor 0.848
degeneracy correction to D/mu 2.37e-03
hole/electron current ratio 5.1e-42
omega times momentum relaxation time at 100 MHz 7.1e-05
10 K rise: current factor 2.258, trap-rate factor 1.459
done: every assertion held
```
